Dear colleague,

Below the lowest subband edge of a wire, a source or drain acts on the channel through a real energy shift and injects no current. Both statements follow from one formula, the contact self-energy, which I derive here from the following premises.

**Premises.** The lead is a uniform, semi-infinite wire with one parabolic valley, whose principal axes lie along the wire and its two transverse directions. The potential in the lead does not vary along the wire. The transverse modes then separate, and each one is an independent one-dimensional subband with edge $E_c$ and transport mass $m$. The contact plane lies inside the uniform section, so the subbands do not mix there. Along the wire I use a grid of spacing $a$ and replace the second derivative by its three-point difference:

$$-\frac{\hbar^2}{2m}\psi''+E_c\psi\;\to\;(E_c+2t)\psi_n-t\,\psi_{n-1}-t\,\psi_{n+1},\qquad t=\frac{\hbar^2}{2ma^2}.$$

The site energy is thus $E_c+2t$ and the matrix element between neighbours is $-t$. Inserting $\psi_n=e^{ikna}$ gives the dispersion

$$E=E_c+2t(1-\cos ka).$$

Lead sites carry the numbers $n=1,2,3,\dots$, counted away from the device, and the last device site is $n=0$. This numbering serves source and drain alike. I treat energies $E<E_c+4t$. Retarded quantities are taken at $z=E+i\eta$ with $\eta>0$, followed by $\eta\to0$.

**Eliminating the lead.** Write $H_D$ and $H_L$ for the isolated device and lead, and $\tau$ for the coupling block from lead to device. The device columns of $(z-H)G=1$ read

$$(z-H_D)G_D-\tau G_{LD}=1,\qquad -\tau^\dagger G_D+(z-H_L)G_{LD}=0.$$

The second equation gives $G_{LD}=g\,\tau^\dagger G_D$ with $g=(z-H_L)^{-1}$. This inverse exists because $H_L$ is Hermitian and $z$ is not real. Substitution into the first equation yields

$$\left(z-H_D-\tau g\tau^\dagger\right)G_D=1.$$

The block $\tau$ has a single non-zero element, $-t$, between sites 0 and 1. The self-energy $\tau g\tau^\dagger$ therefore acts on site 0 alone, with the value

$$\Sigma=(-t)\,g_{11}\,(-t)=t^2g_{11}.$$

**Solving for the lead surface.** Let $g_n$ denote the element $g_{n1}$. For $n\ge2$ the equation $(z-H_L)g=1$ gives

$$(z-E_c-2t)\,g_n+t\,g_{n-1}+t\,g_{n+1}=0.$$

The trial form $g_n\propto\lambda^n$ solves this if

$$\lambda+\frac1\lambda=2-\frac{z-E_c}{t}.$$

The two roots have product 1. Neither has modulus 1, since $\lambda=e^{i\theta}$ would make the left side real while the right side has imaginary part $-\eta/t$. Exactly one root therefore satisfies $|\lambda|<1$, and from here on $\lambda$ means that root. The column $g_n$ must be square-summable, because the inverse of $z-H_L$ is a bounded operator. The growing solution $\lambda^{-n}$ is thus excluded, and $g_n=A\lambda^n$.

The first site has no left neighbour within the lead, so its equation is

$$(z-E_c-2t)A\lambda+tA\lambda^2=1.$$

With $z-E_c-2t=-t(\lambda+1/\lambda)$ the left side reduces to $-tA$. Hence $A=-1/t$, $g_{11}=-\lambda/t$, and

$$\Sigma=-t\lambda.$$

**Energies inside the band.** For $E_c<E<E_c+4t$, choose the real $k$ with $0<ka<\pi$ that satisfies the dispersion. As $\eta\to0$ the two roots tend to $e^{ika}$ and $e^{-ika}$. To find which one is $\lambda$, write $\lambda=\rho e^{i\theta}$ with $\rho<1$ at finite $\eta$. The imaginary part of the root equation is

$$\left(\rho-\frac1\rho\right)\sin\theta=-\frac{\eta}{t}.$$

The bracket is negative, so $\sin\theta>0$ and the limit is $e^{ika}$. Therefore

$$\Sigma=-t\,e^{ika},\qquad \Gamma\equiv i(\Sigma-\Sigma^*)=2t\sin ka.$$

The group velocity is $v=\hbar^{-1}dE/dk=(2ta/\hbar)\sin ka$, which gives

$$\Gamma=\frac{\hbar v}{a}.$$

Since $v>0$, the selected wave travels away from the device.

**Energies below the edge.** For $E<E_c$ the right side of the root equation tends to $2+(E_c-E)/t$, which exceeds 2. Both roots are then real and positive, and can be written $e^{-\kappa a}$ and $e^{\kappa a}$ with $\kappa>0$. The roots depend continuously on $z$, so the one inside the unit circle tends to $e^{-\kappa a}$. This gives

$$\Sigma=-t\,e^{-\kappa a},\qquad \cosh\kappa a=1+\frac{E_c-E}{2t},\qquad \Gamma=0.$$

The self-energy is the in-band expression with $k=i\kappa$. The broadening must be recomputed from its definition: $2t\sin ka$ was obtained with $(e^{ika})^*=e^{-ika}$, which requires real $k$. Below the edge $\Sigma$ equals its own conjugate, and $\Gamma$ vanishes.

The identity $\cosh x-1=2\sinh^2(x/2)$ turns the condition for $\kappa$ into an explicit formula:

$$\kappa=\frac2a\,\operatorname{arsinh}\frac{\kappa_0a}{2},\qquad \kappa_0=\frac{\sqrt{2m(E_c-E)}}{\hbar}.$$

Here $\kappa_0$ is the decay constant of the continuous wire, and $\kappa\to\kappa_0$ as $a\to0$. Because $\sinh x>x$ for $x>0$, the grid gives $\kappa<\kappa_0$ at finite spacing.

**What this means for leakage.** Two contacts that are not directly coupled add their self-energies, each on its own end site. For coherent, non-interacting transport through one subband, the Landauer transmission is

$$T=\Gamma_S\Gamma_D|G_{SD}|^2,$$

where $G_{SD}$ connects the two end sites of the device. If $E$ lies below the subband edge in either contact, one factor $\Gamma$ is zero. Then $T=0$ wherever $G_{SD}$ is finite, that is, away from a bound state of the contacted device. Within these premises, tunnelling leakage at energy $E$ needs a propagating state in both source and drain.

The real $\Sigma$ still carries information about charge. Suppose the contacted device has a bound state at $E<E_c$. In the lead its amplitude is $\psi_n=\lambda^n\psi_0$, so the probability in the lead relative to that on site 0 is

$$w=\sum_{n\ge1}\lambda^{2n}=\frac{\lambda^2}{1-\lambda^2}.$$

Differentiating the root equation gives $d\lambda/dE=\lambda^2/[t(1-\lambda^2)]$, and with $\Sigma=-t\lambda$ this becomes

$$w=-\frac{d\Sigma}{dE}.$$

The slope of the self-energy thus measures how much of the bound state sits in the contact.

**A wire of 5 nm.** Take a model of a silicon wire with a square section of side $W=$ 5 nm and hard walls. The effective masses are assumed: 0.2 $m_e$ along the wire, and 0.2 $m_e$ and 0.9 $m_e$ in the two transverse directions. The numbers below belong to this model. With energies measured from the valley minimum without confinement, the lowest transverse mode, a half sine wave in each direction, has the edge

$$E_c=\frac{\pi^2\hbar^2}{2W^2}\left(\frac1{m_y}+\frac1{m_z}\right),$$

which is 91.9 meV. I evaluate the contact at $E=0$, the valley minimum itself. Confinement has raised every subband above this energy, so the lead is evanescent there.

With a grid spacing of 0.5 nm the model gives:

| Quantity | Value |
|---|---|
| hopping $t$ | 0.762 eV |
| $\kappa a$ | 0.346 |
| decay length of the amplitude on the grid, $1/\kappa$ | 1.45 nm |
| decay length in the continuous wire, $1/\kappa_0$ | 1.44 nm |
| self-energy $\Sigma$ | −0.539 eV |
| broadening $\Gamma$ | 0 |
| lead weight $w$ of a bound state at $E=0$ | 1.00 |

At this energy the contact lowers the energy of the last channel site by 0.539 eV relative to its grid value $E_c+2t$, and it passes no current through the lowest subband. Every higher subband has its edge further above $E=0$, so its broadening vanishes too.